# Free energy of electron transfer from gap averages and variances in two states

## Premises and conventions

I consider an electron that passes from a metal gate to a trap in a gate oxide. In state A the electron sits at the Fermi level of the metal and the trap is empty. In state B the electron sits in the trap. My premises are:

1. The nuclei are classical and in equilibrium at temperature $T$ and fixed volume.
2. Each state has one nondegenerate potential energy surface, $U_{\mathrm A}(R)$ or $U_{\mathrm B}(R)$, where $R$ stands for all nuclear coordinates. The energy of the electron at the Fermi level is included in $U_{\mathrm A}$.
3. The nuclear masses are the same in both states, so the momentum integrals cancel in every free energy difference.

The vertical gap is $X(R)=U_{\mathrm B}(R)-U_{\mathrm A}(R)$. I write $k$ for the Boltzmann constant and $\beta=1/kT$. The wanted quantity is $\Delta A=A_{\mathrm B}-A_{\mathrm A}$, the free energy of B minus that of A.

I join the two states by the linear path

$$U_\eta=U_{\mathrm A}+\eta X,\qquad Z(\eta)=\int e^{-\beta U_\eta(R)}\,dR,\qquad A(\eta)=-kT\ln\frac{Z(\eta)}{Z(0)} .$$

Thus $A(0)=0$ and $A(1)=\Delta A$. My fourth premise is that $Z(\eta)$ is finite on an open interval that contains $0\le\eta\le1$. Then $\ln Z$ has derivatives of all orders on the closed interval, and all cumulants of $X$ used below are finite.

## The cumulants along the path

Let $\langle\cdot\rangle_\eta$ be the canonical average on $U_\eta$. For small $s$ the cumulant generating function of $X$ is

$$\ln\langle e^{sX}\rangle_\eta=\ln Z(\eta-s/\beta)-\ln Z(\eta),$$

because the factor $e^{sX}$ shifts $\eta$ by $-s/\beta$ in the Boltzmann weight. Taking $n$ derivatives at $s=0$ gives the cumulants

$$\kappa_n(\eta)=\left(-\frac1\beta\right)^{n}\frac{d^n\ln Z}{d\eta^n},\qquad\text{hence}\qquad \frac{d\kappa_n}{d\eta}=-\beta\,\kappa_{n+1}.$$

Here $\kappa_1=\langle X\rangle_\eta$, $\kappa_2=\sigma_\eta^2$ is the variance, and $\kappa_3$ is the third central moment. I set $f(\eta)=\langle X\rangle_\eta$. The case $n=1$ gives $A'(\eta)=f(\eta)$, so

$$\Delta A=\int_0^1 f(\eta)\,d\eta .$$

The repeated derivative rule gives

$$f'=-\beta\sigma_\eta^2,\qquad f''=\beta^2\kappa_3(\eta),\qquad f''''=\beta^4\kappa_5(\eta).$$

The averages in A and B therefore supply $f$ at both ends, and the variances supply $f'$ at both ends.

## The linear-response estimate and its error

If $\sigma_\eta^2$ does not depend on $\eta$, then $f$ is a straight line and its integral is the mean of its end values. This is the linear-response estimate

$$\Delta A_{\mathrm{LR}}=\frac{\langle X\rangle_{\mathrm A}+\langle X\rangle_{\mathrm B}}2 .$$

To find its error for a general $f$, I take $v(\eta)=\eta(1-\eta)/2$. It vanishes at both ends, has $v'(0)=1/2$ and $v'(1)=-1/2$, and satisfies $v''=-1$. Two integrations by parts give

$$\int_0^1 v f''\,d\eta=\bigl[vf'-v'f\bigr]_0^1+\int_0^1v''f\,d\eta=\frac{f(0)+f(1)}2-\int_0^1f\,d\eta .$$

With $f''=\beta^2\kappa_3$ this becomes

$$\boxed{\Delta A-\Delta A_{\mathrm{LR}}=-\frac{\beta^2}{2}\int_0^1\eta(1-\eta)\,\kappa_3(\eta)\,d\eta}$$

If $\kappa_3$ is positive along the whole path, the linear-response estimate lies above $\Delta A$.

## The two-state cumulant formula

Now I use the end slopes too. Let

$$w(\eta)=\frac{\eta^2(1-\eta)^2}{24}.$$

Both $w$ and $w'$ vanish at the ends. The higher derivatives are

$$w''=\frac{1-6\eta+6\eta^2}{12},\qquad w'''=\eta-\frac12,\qquad w''''=1 .$$

So $w''=1/12$ at both ends, while $w'''$ is $-1/2$ at $\eta=0$ and $+1/2$ at $\eta=1$. Four integrations by parts give

$$\int_0^1wf''''\,d\eta=\bigl[wf'''-w'f''+w''f'-w'''f\bigr]_0^1+\int_0^1 f\,d\eta$$

$$=\frac{f'(1)-f'(0)}{12}-\frac{f(0)+f(1)}2+\int_0^1f\,d\eta .$$

The slope difference is $f'(1)-f'(0)=\beta(\sigma_{\mathrm A}^2-\sigma_{\mathrm B}^2)$. I solve for the integral of $f$ and obtain

$$\boxed{\Delta A=\frac{\langle X\rangle_{\mathrm A}+\langle X\rangle_{\mathrm B}}2-\frac{\sigma_{\mathrm A}^2-\sigma_{\mathrm B}^2}{12\,kT}+\mathcal R}$$

$$\mathcal R=\frac{1}{24(kT)^4}\int_0^1\eta^2(1-\eta)^2\kappa_5(\eta)\,d\eta .$$

The two-state formula is this expression without $\mathcal R$. The weight $\eta^2(1-\eta)^2$ is nonnegative and integrates to $1/30$. The mean value theorem for integrals then gives a point $\xi$ between 0 and 1 with

$$\mathcal R=\frac{\kappa_5(\xi)}{720\,(kT)^4}.$$

### Which cumulants are reproduced

I write $\kappa_n$ without an argument for the cumulants in state A. The Taylor polynomial of $f$ about $\eta=0$ through fourth degree is

$$\kappa_1-\beta\kappa_2\eta+\frac{\beta^2\kappa_3}{2}\eta^2-\frac{\beta^3\kappa_4}{6}\eta^3+\frac{\beta^4\kappa_5}{24}\eta^4 .$$

Its integral is

$$\kappa_1-\frac{\beta\kappa_2}2+\frac{\beta^2\kappa_3}6-\frac{\beta^3\kappa_4}{24}+\frac{\beta^4\kappa_5}{120}.$$

The end-point rule applied to the same polynomial gives the same first four terms. Its fifth term is

$$\beta^4\kappa_5\left(\frac1{48}-\frac1{72}\right)=\frac{\beta^4\kappa_5}{144}.$$

The difference $1/120-1/144=1/720$ agrees with the remainder. In this sense the formula is exact through the fourth cumulant: every term in $\kappa_1$ to $\kappa_4$ is reproduced, and the first missing term is $\kappa_5/[720(kT)^4]$.

## What the reorganisation energies reveal

I define two variance reorganisation energies and one Stokes reorganisation energy:

$$\lambda_{\mathrm A}=\frac{\sigma_{\mathrm A}^2}{2kT},\qquad \lambda_{\mathrm B}=\frac{\sigma_{\mathrm B}^2}{2kT},\qquad \lambda_{\mathrm{St}}=\frac{\langle X\rangle_{\mathrm A}-\langle X\rangle_{\mathrm B}}2 .$$

Integrating $f'=-\beta\sigma_\eta^2$ over the path gives

$$\lambda_{\mathrm{St}}=\frac\beta2\int_0^1\sigma_\eta^2\,d\eta .$$

The Stokes energy is thus the path average of $\sigma_\eta^2/2kT$. The derivative rule for $\kappa_2$ gives $\sigma_{\mathrm A}^2-\sigma_\eta^2=\beta\int_0^\eta\kappa_3(t)\,dt$. I integrate this over $\eta$ and exchange the order of integration. Each $t$ is then counted over the length $1-t$, so

$$\lambda_{\mathrm A}-\lambda_{\mathrm{St}}=\frac{\beta^2}{2}\int_0^1(1-\eta)\kappa_3(\eta)\,d\eta .$$

The same steps from the other end give

$$\lambda_{\mathrm{St}}-\lambda_{\mathrm B}=\frac{\beta^2}{2}\int_0^1\eta\,\kappa_3(\eta)\,d\eta .$$

The weight $2(1-\eta)$ integrates to one. If $\bar\kappa_3$ denotes the average of $\kappa_3(\eta)$ with this weight, then

$$\bar\kappa_3=4(kT)^2(\lambda_{\mathrm A}-\lambda_{\mathrm{St}}).$$

The gap between the variance and Stokes energies therefore measures a path average of the third cumulant. Its leading term in the cumulants of state A is $\beta^2\kappa_3/4$. In terms of the variance energies the two-state formula reads

$$\Delta A\simeq\Delta A_{\mathrm{LR}}-\frac{\lambda_{\mathrm A}-\lambda_{\mathrm B}}6 .$$

## Numerical illustration: a model trap in a gate oxide

I let one classical coordinate $q$ carry the lattice relaxation, with a different stiffness in each charge state:

$$U_{\mathrm A}=\frac12K_{\mathrm A}q^2,\qquad U_{\mathrm B}=E_0+\frac12K_{\mathrm B}(q-q_0)^2 .$$

The two relaxation energies are $\varepsilon_{\mathrm A}=K_{\mathrm A}q_0^2/2$ and $\varepsilon_{\mathrm B}=K_{\mathrm B}q_0^2/2$. I assume $\varepsilon_{\mathrm A}=$ 0.8 eV, $\varepsilon_{\mathrm B}=$ 1.0 eV and an offset between the minima of $E_0=$ −0.3 eV. The temperature is 300 K. These energies define a model trap, and the results below belong to this model.

Let $r=K_{\mathrm B}/K_{\mathrm A}=\varepsilon_{\mathrm B}/\varepsilon_{\mathrm A}$. The gap is

$$X=E_0+\varepsilon_{\mathrm B}-K_{\mathrm B}q_0q+\frac12(K_{\mathrm B}-K_{\mathrm A})q^2 .$$

In state A, $q$ is Gaussian with mean zero and variance $kT/K_{\mathrm A}$. Hence $q$ and $q^2$ are uncorrelated, and $q^2$ has variance $2(kT/K_{\mathrm A})^2$. This gives

$$\langle X\rangle_{\mathrm A}=E_0+\varepsilon_{\mathrm B}+\frac{kT}2(r-1),\qquad \sigma_{\mathrm A}^2=2kT\,r\,\varepsilon_{\mathrm B}+\frac{(kT)^2}{2}(r-1)^2 .$$

In state B, $q-q_0$ is Gaussian with mean zero and variance $kT/K_{\mathrm B}$. Expanding $X$ about $q_0$ gives in the same way

$$\langle X\rangle_{\mathrm B}=E_0-\varepsilon_{\mathrm A}+\frac{kT}2\left(1-\frac1r\right),\qquad \sigma_{\mathrm B}^2=\frac{2kT\,\varepsilon_{\mathrm A}}r+\frac{(kT)^2}{2}\left(1-\frac1r\right)^2 .$$

For the reference value I complete the square in $U_\eta$. With $D=1+(r-1)\eta$ the stiffness on the path is $K_{\mathrm A}D$, and the Gaussian integral yields

$$A(\eta)=\eta E_0+\varepsilon_{\mathrm B}\frac{\eta(1-\eta)}D+\frac{kT}2\ln D .$$

At $\eta=1$ this is $\Delta A=E_0+\frac12kT\ln r$.

| Quantity | Value in eV |
|---|---|
| $\langle X\rangle_{\mathrm A}$ | 0.7032 |
| $\langle X\rangle_{\mathrm B}$ | -1.0974 |
| $\sigma_{\mathrm A}$ | 0.2543 |
| $\sigma_{\mathrm B}$ | 0.1819 |
| $\lambda_{\mathrm A}$ | 1.2504 |
| $\lambda_{\mathrm{St}}$ | 0.9003 |
| $\lambda_{\mathrm B}$ | 0.6403 |
| $\Delta A_{\mathrm{LR}}$ | -0.1971 |
| Two-state formula | -0.2988 |
| $\Delta A$ from the model's partition functions | -0.2971 |

The gap $\lambda_{\mathrm A}-\lambda_{\mathrm{St}}$ is 0.350 eV. It gives a positive $\bar\kappa_3$ whose cube root is 97.8 meV. The linear-response estimate lies 100 meV above $\Delta A$, while the two-state formula lies 1.67 meV below it. The variances thus reduce the magnitude of the error by more than a factor of 40.

The remaining error can be checked through the fifth cumulant. Since $\eta=(D-1)/(r-1)$ and $1-\eta=(r-D)/(r-1)$,

$$\frac{\eta(1-\eta)}D=\frac{r+1-D-r/D}{(r-1)^2}.$$

Only the term in $1/D$ and the logarithm survive five derivatives, so

$$\beta^4\kappa_5(\eta)=A^{(5)}(\eta)=\frac{120\,\varepsilon_{\mathrm B}\,r(r-1)^3}{D^6}+\frac{12\,kT(r-1)^5}{D^5}.$$

For $r>1$ this is positive and falls from A to B. The remainder must then lie between the end values of $\kappa_5/[720(kT)^4]$, which are 0.853 meV at B and 3.26 meV at A. The weighted integral for $\mathcal R$ gives 1.67 meV, equal to the difference between $\Delta A$ and the two-state formula.